\section*{Why the hopping sign selects singlet or triplet on a triangle}

\section{What goes wrong with the usual estimate}

Two electrons shared by three neighbouring dangling bonds are easily assigned the wrong spin. The familiar estimate for two electrons on two orbitals, with hopping $t$ and repulsion $u$, puts the singlet below the triplet by $4t^2/u$. This does not depend on the sign of $t$ and vanishes as $u\to\infty$. For $t=-20$ meV and $u=360$ meV it gives a singlet favoured by $4\times20^2/360=4.4$ meV. On a rigid, symmetric triangle with the same parameters the ground state is a triplet, favoured by 17.9 meV.

The estimate misses the empty third orbital. Through it the electrons can change places without ever meeting, and the amplitude for this is odd in $t$. Below, the effect is derived at infinite repulsion and then followed to finite repulsion, unequal sites and a deformable lattice, where it can be lost.

\section{Six configurations on a ring}

Let the orbitals $1,2,3$ be orthonormal, with equal energies set to zero, and let
\begin{equation}
H=-t\sum_{\langle ij\rangle,\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{i\sigma}\right),\qquad t\ \text{real}.
\end{equation}
Infinite on-site repulsion forbids two electrons on one orbital. Since $H$ does not act on spin, write the state as a spatial function $\psi(a,b)$, with electron 1 on $a$ and electron 2 on $b$, times a spin function. The whole must change sign when the electrons are swapped. The singlet spin function is odd, so its $\psi$ is even; the triplet spin functions are even, so their $\psi$ is odd.

In this description each hop has amplitude $-t$ with no further sign, because the antisymmetry is carried by $\psi$ and the spin function. With $c$ the empty site,
\begin{equation}
(H\psi)(a,b)=-t\,[\psi(c,b)+\psi(a,c)].
\end{equation}
Each of the six configurations thus has two neighbours, and they form a ring:
\begin{equation}
(1,2)\to(1,3)\to(2,3)\to(2,1)\to(3,1)\to(3,2)\to(1,2).
\label{ring}
\end{equation}
Every step in this direction moves one electron in the sense $1\to2\to3\to1$. Number the configurations $j=0,\dots,5$. Three steps take $(1,2)$ to $(2,1)$, and likewise for the others, so the swap $P$ is the shift $j\to j+3$.

The eigenfunctions are $\psi_j=e^{i\pi mj/3}$ with $m=0,\dots,5$. Insertion gives
\begin{equation}
E_m=-t\left(e^{i\pi m/3}+e^{-i\pi m/3}\right)=-2t\cos\frac{\pi m}{3},\qquad P=e^{i\pi m}=(-1)^m .
\label{levels}
\end{equation}
Even $m$ belongs to the singlet and odd $m$ to the triplet:
\begin{align}
\text{singlet }(m=0,2,4):&\quad -2t,\ +t,\ +t,\\
\text{triplet }(m=1,3,5):&\quad -t,\ +2t,\ -t .
\end{align}
For $t>0$ the lowest singlet is at $-2t$ and the lowest triplet at $-t$. For $t<0$ the lowest triplet is at $2t=-2|t|$ and the lowest singlet at $t=-|t|$. Both cases give
\begin{equation}
E_T-E_S=t .
\label{gapinf}
\end{equation}
The splitting is of first order in the hopping and survives although double occupation is forbidden.

\section{Which paths interfere}

It is tempting to say that the clockwise and anticlockwise exchange paths interfere destructively for one sign of $t$. They do not. Each takes three hops and has amplitude $(-t)^3$, so for real hopping the two add for either sign. The interference that selects the spin is between paths that return the electrons to their starting places and paths that exchange them.

To see this, separate the two spatial symmetries with the projectors $(1\pm P)/2$. For any power of $H$,
\begin{equation}
\mathrm{Tr}_S H^n-\mathrm{Tr}_T H^n
=\mathrm{Tr}\left[\tfrac{1+P}{2}H^n\right]-\mathrm{Tr}\left[\tfrac{1-P}{2}H^n\right]
=\mathrm{Tr}(PH^n).
\end{equation}
The last trace counts $n$-step walks from a configuration to its swapped partner, three places away. Such walks need an odd $n\ge3$, whereas returning walks need an even $n$. For $n=3$ there are six starting points and two senses, so
\begin{equation}
\mathrm{Tr}_S H^3-\mathrm{Tr}_T H^3=6\times2\times(-t)^3=-12t^3 .
\end{equation}
The levels confirm it: $(-8+1+1)t^3-(-1-1+8)t^3=-12t^3$.

Let $W_n$ be the number of exchange walks, and let $Z_S$ and $Z_T$ be sums of $e^{-\beta E}$ over spatial states, without the threefold spin factor of the triplet. Expanding $e^{-\beta H}$,
\begin{equation}
Z_S-Z_T=\sum_{n=3,5,\dots}\frac{(-\beta)^n}{n!}(-t)^nW_n
=\sum_{n=3,5,\dots}\frac{(\beta t)^n}{n!}W_n .
\end{equation}
Every term has the sign of $t$. For $t>0$ the exchange paths reinforce the returning paths in the even function, and the singlet is favoured. For $t<0$ they oppose them there and reinforce them in the odd function, and the triplet is favoured.

A phase $\varphi$ gathered around the triangle makes the two senses of exchange interfere as well. Give each forward hop the factor $e^{i\varphi/3}$. Then
\begin{align}
E_m&=-2t\cos\frac{\pi m-\varphi}{3},\\
\mathrm{Tr}(PH^3)&=-6t^3(e^{i\varphi}+e^{-i\varphi})=-12t^3\cos\varphi .
\end{align}
Longer exchange walks make a net displacement of $3w$ steps with $w$ odd, and the pair $\pm w$ contributes $2\cos w\varphi$. At $\varphi=\pi/2$ all these factors vanish, so all moments agree and the singlet and triplet spectra coincide, with lowest level $-\sqrt3|t|$. At $\varphi=\pi$ they are all $-2$, which is the effect of reversing $t$.

\section{Unequal triangles}

The sign of one hopping element has no meaning by itself. Replacing an orbital by its negative reverses the two bonds that meet there and leaves the product $t_{12}t_{23}t_{31}$ unchanged. At infinite repulsion this product decides the spin even when the bonds and site energies differ.

Suppose that the product is positive. Then none or two of the bonds are negative. Two negative bonds share a site, and reversing that orbital makes all three positive. All couplings along ring \eqref{ring} are then negative. Replacing a real $\psi_j$ by $|\psi_j|$ cannot raise the energy, so $|\psi_j|$ is also a ground state. It has no zero: if $|\psi_j|=0$, the eigenvalue equation at $j$ makes a positively weighted sum of the two neighbouring moduli vanish, so both are zero, and so on around the ring. Nor can there be two independent ground states, because a combination of them could be given a zero. The unique ground state is therefore positive everywhere, hence even under $P$, and is a singlet.

If the product is negative, one or three bonds are negative. In the first case, reversing the orbital opposite the negative bond makes all three negative. Writing $\psi_j=(-1)^j\chi_j$ reverses every coupling on the ring, so $\chi$ is positive by the same argument. Since $(-1)^{j+3}=-(-1)^j$, the ground state is odd under $P$ and is a triplet.

This rule was tested by diagonalizing 300 random triangles, with bond magnitudes between 0.3 and 1.5 and site energies between $-1.5$ and $1.5$ in a common unit; all obeyed it. Cutting the bond 3--1 in the same triangles provides a control. It breaks the ring into $\{(1,2),(1,3),(2,3)\}$ and its swapped copy. No path exchanges the electrons, and the singlet and triplet spectra coincided in every case. The closed loop is therefore essential to the splitting at infinite repulsion.

\section{Finite repulsion and the other charge state}

Now let two electrons on one site cost $U$ and two on different sites cost $V$, the same for all pairs. Measure energies from $V$ and set $u=U-V>0$. An odd $\psi$ has $\psi(a,a)=0$, so the triplet levels do not change. The singlet gains three states $|d_a\rangle=|a,a\rangle$. Let $|s_a\rangle=(|b,c\rangle+|c,b\rangle)/\sqrt2$ have site $a$ empty. Applying the hopping gives
\begin{align}
H|d_a\rangle&=u|d_a\rangle-\sqrt2\,t\sum_{b\ne a}|s_b\rangle,\\
H|s_a\rangle&=-t\sum_{b\ne a}|s_b\rangle-\sqrt2\,t\sum_{b\ne a}|d_b\rangle .
\end{align}
Each sum is the action of the matrix with zeros on its diagonal and ones elsewhere. Its eigenvalues are $\alpha=2$, for the uniform combination, and $\alpha=-1$, twice. The problem splits into blocks
\begin{equation}
\begin{pmatrix}-\alpha t&-\sqrt2\,\alpha t\\-\sqrt2\,\alpha t&u\end{pmatrix},
\end{equation}
whose lower eigenvalue is
\begin{equation}
E_\alpha=\tfrac12\left[u-\alpha t-\sqrt{(u+\alpha t)^2+8\alpha^2t^2}\right].
\label{finite}
\end{equation}

For $t>0$, mixing pushes the $\alpha=2$ singlet below $-2t$, while the triplet stays at $-t$. For $t=-\tau<0$ the triplet is at $-2\tau$. Adding $2\tau$ to the diagonal of each block gives positive diagonal elements and determinants
\begin{align}
\alpha=-1:&\quad \tau(u+2\tau)-2\tau^2=\tau u,\\
\alpha=2:&\quad 4\tau(u+2\tau)-8\tau^2=4\tau u .
\end{align}
Both are positive, so every singlet lies above the triplet. The symmetric triangle therefore keeps its switch for every $u>0$. At $u=0$ and $t<0$ the two spins are degenerate. For $u\gg|t|$ the gap $E_T-E_S$ is $t+8t^2/u$ for $t>0$ and $-\tau+2\tau^2/u$ for $t<0$.

The sign can be reversed in effect by changing the charge. Four electrons are two holes, and with $h_{i\sigma}=c^\dagger_{i\sigma}$,
\begin{equation}
-t\,c^\dagger_{i\sigma}c_{j\sigma}=-t\,h_{i\sigma}h^\dagger_{j\sigma}=+t\,h^\dagger_{j\sigma}h_{i\sigma}\qquad(i\ne j).
\end{equation}
The holes hop with $-t$. Their repulsions are again $U$ and $V$, apart from terms fixed by the number of holes. With $t$, $U$, $V$ and equal site energies held fixed, adding two electrons exchanges the singlet and triplet cases.

\section{How large: three dangling bonds at Si(111)/SiO$_2$}

Take parallel dangling bonds on a triangle whose edge is two surface lattice vectors, $2\times0.543/\sqrt2=0.768$ nm. Each neutral bond holds one electron, so two electrons mean one positive charge. A rough value is $U=0.60$ eV. The mean permittivity of silicon and oxide, 7.8, gives $V=0.24$ eV, hence $u=0.36$ eV. The hopping $|t|=20$ meV is a model choice, taken with both signs.

In meV, equation \eqref{finite} gives for $t=+20$, with $\alpha=2$,
\begin{equation}
E_S=\tfrac12\left[320-\sqrt{400^2+32\times20^2}\right]=-47.85,
\end{equation}
and the gap is $-20.00+47.85=+27.85$ meV. For $t=-20$ the lowest singlet has $\alpha=-1$:
\begin{equation}
E_S=\tfrac12\left[340-\sqrt{380^2+8\times20^2}\right]=-22.1,
\end{equation}
and the gap is $-40.0+22.1=-17.9$ meV. With four electrons the two gaps change places.

These gaps are comparable with the thermal energy at room temperature, 25.9 meV. At 77 K the triplet carries 8\% of the weight for $t>0$ and 96\% for $t<0$. At 300 K the figures are 65\% and 77\%. The room-temperature values lie much closer to the 75\% given by counting alone, since 9 of the 12 states without double occupation are triplet states. The spin average therefore depends much less on the sign of $t$ at room temperature than at 77 K.

The orbital phase of a magnetic field is no practical switch. At infinite repulsion the two spins cross at $\varphi=\pi/2$, which needs a flux $h/4e$ through the triangle, or about 4000 T. Finite repulsion shifts the crossing, but it stays at thousands of tesla. The Zeeman energy, left out of this model, acts much sooner: with $g=2$ it lowers one triplet state by 0.116 meV per tesla, which, with the orbital phase ignored, would close the rigid gap for $t>0$ at about 240 T.

\section{When the triplet is lost}

At infinite repulsion no difference in site energy can remove the triplet for $t<0$. At finite repulsion it can. Raise site 3 by $\Delta$, with $|t|\ll\Delta,u$. The electrons then sit mainly on sites 1 and 2, in $|s_3\rangle$ for the singlet. This state couples to $|s_1\rangle,|s_2\rangle$ at energy $\Delta$ with element $-t$, and to $|d_1\rangle,|d_2\rangle$ at energy $u$ with element $-\sqrt2t$. Second order gives $-2t^2/\Delta-4t^2/u$.

Third order adds the product of three elements around each closed path, divided by the two intermediate energies. The path through $s_1$ and $s_2$, in both directions, gives $-2t^3/\Delta^2$. The paths through $s_1,d_2$ and through $s_2,d_1$ each have the product $-2t^3$; with both directions they give $-8t^3/(\Delta u)$. The triplet has no double occupation, and its three-hop path ends in the swapped configuration, which reverses the sign. Thus
\begin{align}
E_S&\simeq-\frac{2t^2}{\Delta}-\frac{4t^2}{u}-\frac{2t^3}{\Delta^2}-\frac{8t^3}{\Delta u},\\
E_T&\simeq-\frac{2t^2}{\Delta}+\frac{2t^3}{\Delta^2},\\
E_T-E_S&\simeq\frac{4t^2}{u}+\frac{4t^3}{\Delta^2}+\frac{8t^3}{\Delta u}.
\label{detuned}
\end{align}
The first term is the usual superexchange. For $t=-\tau$ the other two oppose it. Setting the sum to zero and multiplying by $u\Delta^2/4\tau^2$ gives $\Delta^2-2\tau\Delta-\tau u=0$, so
\begin{equation}
\Delta_c\simeq\tau+\sqrt{\tau^2+\tau u}=20+\sqrt{400+7200}\approx107\ \text{meV}.
\end{equation}
Diagonalization gives 92 meV. The third-order estimate is 16\% above that value, because $\tau/\Delta$ is not very small here.

A positive oxide charge in the plane of the triangle, 2 nm from its centre and facing a corner, spreads the site energies by 37 meV. The gaps become $+19.4$ and $-9.8$ meV. The triplet survives in this case, with little more than half its former margin. This charge lowers the nearest site, which is the milder direction. A negative charge raises it: at the same place it leaves a gap of $-7.1$ meV for $t<0$, and at 1 nm it spreads the sites by 187 meV and removes the triplet.

Lattice relaxation can remove the triplet, because it can raise one site far above the others. From here on, the hole is the one electron missing from the neutral triangle, which has three electrons. Let a distortion $x_i$ lower the energy of a hole on site $i$ by $x_i$, at elastic cost $x_i^2/4E_r$. A hole held on one site minimizes $-x+x^2/4E_r$ at $x=2E_r$ and gains $E_r$. A hole shared equally by three sites gains $3\,[-x/3+x^2/4E_r]=-E_r/3$, at $x=2E_r/3$. Sharing keeps the full hopping energy; trapping gains more from the lattice. For the triplet with $t<0$ and $E_r=100$ meV, sharing gives $-40-33=-73$ meV, whereas trapping gives about $-100$ meV before any hopping is counted. In a classical lattice the hole is then trapped.

Minimizing the total energy separately for each spin, with a classical lattice, gives these values of $E_T-E_S$:
\begin{center}
\begin{tabular}{lcc}
$E_r$ (meV) & $t=+20$ meV & $t=-20$ meV\\
20 & $+22.6$ & $-12.5$\\
100 & $+6.1$ & $+2.8$
\end{tabular}
\end{center}
At $E_r=20$ meV the triplet for $t<0$ keeps three equal sites. Its margin still shrinks from 17.9 to 12.5 meV. Uniform distortion gains $E_r/3$ for either spin, so the difference must come from an unequal distortion of the singlet. At $E_r=100$ meV the site energies in the triplet differ by 193 meV, close to $2E_r$. Equation \eqref{detuned} with $\Delta=193$ meV gives $4.4\pm1.8$ meV for the two signs, or $6.2$ and $2.7$ meV, near the relaxed values. Both signs now give a singlet. For $t<0$ the change of ground state occurs at $E_r=52$ meV. These results assume a lattice that moves slowly compared with the hopping. Silicon phonon energies reach about 60 meV, three times $|t|$, and the quantum motion of such fast phonons moves this boundary. With one quantized local mode per site and $E_r=100$ meV, the gap for $t<0$ is $-3.4$ meV for a 60 meV mode, so the triplet returns, but $+0.6$ meV for a 30 meV mode, so it does not.

\section{Reading a real interface, and what to do}

Real interfaces depart from this model in several ways. A dangling-bond density of $10^{12}$ cm$^{-2}$, already high for a good interface, means one bond in an area of 10 nm by 10 nm. If the bonds are placed at random, a triangle with a 0.77 nm edge is a rare cluster. A macroscopic permittivity is crude at that distance. Stronger screening matters little: setting $V=0$ changes the rigid gap for $t<0$ only to about $-20+2\times20^2/600=-18.7$ meV. Weaker screening matters more: doubling $V$ to 0.48 eV leaves $u=0.12$ eV, and equation \eqref{finite} then gives a gap of $-14.5$ meV. The triplet margin vanishes as $V$ approaches $U$. The assumption of three equal, rigid sites also matters. Within the model, breaking it moves the gap from $-17.9$ to $-9.8$ meV for the nearby charge and to $+2.8$ meV for strong relaxation of a classical lattice. The relaxation energies are trial values, not measurements. Quantum motion of the lattice, direct exchange, spin--orbit coupling and mixing with the silicon bands are left out. The example therefore does not predict a triplet defect.

For a calculation on such a cluster, four steps follow.
\begin{enumerate}
\item Find the sign of $t_{12}t_{23}t_{31}$ with one consistent set of orbitals. In a symmetric triangle the one-electron levels $-2t,+t,+t$ show it directly: a single lowest level means $t>0$, a lowest pair means $t<0$.
\item Count the electrons. Two and four have opposite effective signs if the parameters stay the same.
\item For two electrons: if one site is raised above the other two, compare the difference with $\Delta_c$. If one site is lowered instead, $\Delta_c$ does not apply: in the example the triplet for $t<0$ then survives, with a shrinking margin, until the difference is close to $u$. For four electrons the carriers are holes, so raising and lowering change places: the triplet, now found for $t>0$, ends when one site is lowered by $\Delta_c$.
\item Relax the structure separately for singlet and triplet, starting from both a shared and a trapped hole. A symmetric starting geometry alone can miss the trapped state.
\end{enumerate}
If the hole remains shared, the spin coupling should be taken from the full three-site problem, since $4t^2/u$ can then have the wrong sign. If the hole is firmly trapped, with $\Delta$ well above $\Delta_c$, superexchange leads and the loop supplies a correction whose sign follows $t$. These statements are for two electrons; for four, read the extra electron for the hole and $-t$ for $t$. The numerical output below lists the main levels and gaps; the remaining values come either from the equations above or, as for the negative oxide charge and the quantized lattice modes, from separate diagonalizations not listed there.

\section*{Computed results}
\begin{verbatim}
Infinite repulsion, levels in units of |t|
 t=+1 singlets: [-2.  1.  1.]
 t=+1 triplets: [-1. -1.  2.]
 t=+1 third-moment difference: -12.000 |t|^3
 t=-1 singlets: [-1. -1.  2.]
 t=-1 triplets: [-2.  1.  1.]
 t=-1 third-moment difference: +12.000 |t|^3
 phi=pi/2 lowest singlet: -1.7321 |t|
 phi=pi/2 lowest triplet: -1.7321 |t|
 random unequal triangles tested: 300
Example inputs
 lattice constant: 0.543 nm
 permittivities Si, SiO2, mean: 11.7, 3.9, 7.8
 triangle edge: 0.768 nm
 U: 0.600 eV   V: 0.240 eV   U-V: 0.360 eV
 |t|: 20.0 meV   (U-V)/|t|: 18.0
Rigid triangle, E_triplet - E_singlet
 t=+20 meV, infinite U: +20.00 meV
 t=+20 meV, finite U: +27.85 meV
   lowest singlet minus V: -47.85 meV
   lowest triplet minus V: -20.00 meV
   four electrons, gap: -17.90 meV
   triplet weight at 4.2 K: 0.0000
   triplet weight at 77 K: 0.0827
   triplet weight at 300 K: 0.6491
 t=-20 meV, infinite U: -20.00 meV
 t=-20 meV, finite U: -17.90 meV
   lowest singlet minus V: -22.10 meV
   lowest triplet minus V: -40.00 meV
   four electrons, gap: +27.85 meV
   triplet weight at 4.2 K: 1.0000
   triplet weight at 77 K: 0.9570
   triplet weight at 300 K: 0.7709
 thermal energy at 300 K: 25.85 meV
Neglected effects
 detuning that ends the triplet: 92.0 meV
 same from the third-order formula: 107.1 meV
 oxide charge distance: 2.0 nm
 site-energy spread from it: 36.7 meV
 gap with it, t=+20 meV: +19.41 meV
 gap with it, t=-20 meV: -9.78 meV
 field for phi=pi/2: 4049 T
 weak relaxation energy: 20 meV
   relaxed gap, t>0: +22.60 meV
   relaxed gap, t<0: -12.45 meV
   triplet site spread, t<0: 0.0 meV
 strong relaxation energy: 100 meV
   relaxed gap, t>0: +6.14 meV
   relaxed gap, t<0: +2.81 meV
   triplet site spread, t<0: 192.5 meV
 relaxation energy that ends the triplet: 52.1 meV
\end{verbatim}
